**Local Urbach energy of tail-to-tail absorption**

For two exponential tails of equal width w, the tail-to-tail joint density at photon energy h is J = N_v N_c D exp(−D/w), where D = G − h, G is the distance between the tail starts, and N_v and N_c are the densities of states there. The local Urbach energy, 1/(d ln J/dh), is then w x/(x − 1) with x = D/w, which is 1.25 w at x = 5. The program integrates the joint density numerically, differentiates its logarithm by finite differences, and asserts agreement with these formulas at five depths. It also counts pairs drawn from 2000 levels in each tail and asserts that the fraction with x between 4.5 and 5.5 agrees within 1 percent with the integral of x exp(−x) over that window. Further assertions cover unequal widths, band-to-tail channels, the gap between the zeros of the square-root band densities, and powers of h in the absorption coefficient. For w = 50 meV and G = 1.70 eV, the output gives 62.5 meV at h = 1.45 eV, an excess of 25 percent over w. The excess falls to 13.7 percent when band-to-tail transitions of equal strength are included, and to 0.7 percent for tail-to-tail transitions when the conduction tail is 25 meV wide.

## Numerical verification

```python
# Result under test: for two exponential tails of equal width w, tail-to-tail
# absorption is J = Nv*Nc*D*exp(-D/w), D = gap - photon energy, so the local
# Urbach energy 1/(d ln J/d photon) is w*x/(x-1), x = D/w: 1.25 w at x = 5.
# The gap is the distance between the starts of the two tails.
# Energies are in eV, measured from the start of the valence tail.
# Joint densities are in units of (edge density)^2, hence carry the unit eV.
import numpy as np
from scipy.integrate import quad
from scipy.special import erfc, expit
from scipy.constants import k, e

GAP, W, TEMP = 1.70, 0.050, 300.0
EDGE_DENSITY, DEFECTS = 2e21, 1e16      # cm^-3 eV^-1 and cm^-3
KT = k * TEMP / e
MID = GAP / 2
PHOTON = GAP - 5 * W


def dos(depth, width):
    """Density over edge density; depth > 0 is in the gap, < 0 in the band."""
    if depth >= 0:
        return np.exp(-depth / width)
    return np.sqrt(1 - 2 * depth / width)


def joint(photon, wv=W, wc=W, bands=False, strength=1.0, thermal=False):
    """Joint density by quadrature over the initial energy."""
    D = GAP - photon

    def pair(E):
        value = dos(E, wv) * dos(D - E, wc)
        if thermal:
            value *= expit((MID - E) / KT) - expit((MID - E - photon) / KT)
        return value

    def area(lo, hi):
        return quad(pair, lo, hi, epsabs=0, epsrel=1e-10, limit=300)[0]

    total = strength * area(0, D)
    if bands:
        total += area(-1.5, 0) + area(D, D + 1.5)
    return total


def urbach(func, photon, h=1e-4):
    """Local Urbach energy from a central difference of the logarithm."""
    return 2 * h / (np.log(func(photon + h)) - np.log(func(photon - h)))


def excess(energy):
    return 100 * (energy / W - 1)


print(f"gap between tail starts: {GAP:.2f} eV")
print(f"width of both tails: {1e3*W:.1f} meV")
print(f"photon energy five widths below gap: {PHOTON:.2f} eV")

# Linear prefactor and local Urbach energy at several depths
for x in (2, 3, 5, 8, 10):
    hv = GAP - x * W
    J = joint(hv)
    assert abs(J / (x * W * np.exp(-x)) - 1) < 1e-8
    EU = urbach(joint, hv)
    assert abs(EU / (W * x / (x - 1)) - 1) < 1e-4
    print(f"x={x}: J/(Nv Nc w)={J/W:.3e}, E_U={1e3*EU:.2f} meV, "
          f"excess={excess(EU):.1f} %")
assert joint(GAP - W) > max(joint(GAP - 0.9 * W), joint(GAP - 1.1 * W))

# Explicit counting of level pairs drawn from the two tails
n = 2000
levels = -np.log((np.arange(n) + 0.5) / n)
sums = (levels[:, None] + levels[None, :]).ravel()
counted = np.mean((sums > 4.5) & (sums < 5.5))
expected = 5.5 * np.exp(-4.5) - 6.5 * np.exp(-5.5)
assert abs(counted / expected - 1) < 0.01   # finite number of levels
print(f"pair fraction, x from 4.5 to 5.5: counted {counted:.5f}, "
      f"formula {expected:.5f}")

# Inversion, gap error, and a finite fitting window
EU5 = urbach(joint, PHOTON)
D5 = GAP - PHOTON
w_back = EU5 * D5 / (EU5 + D5)
assert abs(w_back / W - 1) < 1e-4
w_wrong = EU5 * (D5 + 0.05) / (EU5 + D5 + 0.05)
print(f"width recovered from local slope: {1e3*w_back:.2f} meV")
print(f"width recovered if gap is put 50 meV too high: {1e3*w_wrong:.2f} meV")
window = 2 * W / np.log(joint(GAP - 4 * W) / joint(GAP - 6 * W))
assert abs(W / window - (1 - np.log(1.5) / 2)) < 1e-7
print(f"two-point E_U, x from 6 to 4: {1e3*window:.2f} meV, "
      f"excess={excess(window):.1f} %")

# Unequal tails
for wc in (0.045, 0.040, 0.025):
    kappa = 1 / wc - 1 / W
    formula_J = np.exp(-D5 / W) * (1 - np.exp(-kappa * D5)) / kappa
    assert abs(joint(PHOTON, wc=wc) / formula_J - 1) < 1e-8
    EU = urbach(lambda p: joint(p, wc=wc), PHOTON)
    formula = 1 / (1 / W - kappa / np.expm1(kappa * D5))
    assert abs(EU / formula - 1) < 1e-4
    print(f"conduction tail {1e3*wc:.0f} meV: kappa*D={kappa*D5:.2f}, "
          f"E_U={1e3*EU:.2f} meV, excess={excess(EU):.1f} %")

# Band-to-tail channels, with weaker localised-to-localised coupling
c = 2 * (1 + np.sqrt(np.pi * np.e / 2) * erfc(1 / np.sqrt(2)))
print(f"band-to-tail constant c: {c:.4f}")
for r in (1.0, 0.1):
    def total(p, r=r):
        return joint(p, bands=True, strength=r)
    assert abs(total(PHOTON) / (W * (5 * r + c) * np.exp(-5)) - 1) < 1e-7
    EU = urbach(total, PHOTON)
    assert abs(EU / (W * (5 * r + c) / (5 * r + c - r)) - 1) < 1e-4
    print(f"all channels, tail-to-tail strength {r:.1f}: "
          f"E_U={1e3*EU:.2f} meV, excess={excess(EU):.1f} %")
share = joint(PHOTON) / joint(PHOTON, bands=True)
print(f"tail-to-tail share of J at equal strength: {100*share:.1f} %")

# Smooth join of tail and square-root band, and the gap between the zeros
# of the two square-root densities (not a gap extrapolated from absorption)
d = 1e-7
slope_band = np.log(dos(-2 * d, W) / dos(-d, W)) / d
assert abs(slope_band * W - 1) < 1e-3
root_zero = W / 2                       # depth at which 1-2*depth/w vanishes
gap_root = GAP - 2 * root_zero
EU = urbach(joint, gap_root - 5 * W)
assert abs(EU / W - 1.2) < 1e-4
print(f"gap between zeros of square-root densities: {gap_root:.2f} eV")
print(f"tail-to-tail five widths below that gap: E_U={1e3*EU:.2f} meV, "
      f"excess={excess(EU):.1f} %")

# Photon-energy prefactor of the absorption coefficient
for p, name in ((1, "constant dipole"), (-1, "constant momentum")):
    EU = urbach(lambda q: q**p * joint(q), PHOTON)
    assert abs(1 / EU - (1 / W - 1 / D5 + p / PHOTON)) < 2e-3
    print(f"{name} element: E_U={1e3*EU:.2f} meV, excess={excess(EU):.1f} %")


# Midgap defects: one electron can leave and one can enter each defect
def defect(photon):
    return DEFECTS / EDGE_DENSITY * (dos(GAP - MID - photon, W)
                                     + dos(MID - photon, W))


print(f"edge density: {EDGE_DENSITY:.1e} cm^-3 eV^-1")
print(f"defect density: {DEFECTS:.1e} cm^-3")
print(f"defect J over tail-to-tail J: "
      f"{100*defect(PHOTON)/joint(PHOTON):.2f} %")
EU = urbach(lambda p: joint(p) + defect(p), PHOTON)
assert EU > EU5
print(f"tail-to-tail plus defects: E_U={1e3*EU:.2f} meV, "
      f"excess={excess(EU):.1f} %")
EU = urbach(lambda p: joint(p, bands=True) + defect(p), PHOTON)
print(f"all channels plus defects: E_U={1e3*EU:.2f} meV, "
      f"excess={excess(EU):.1f} %")

# Thermal occupation with the Fermi level at midgap
change_tail = abs(joint(PHOTON, thermal=True) / joint(PHOTON) - 1)
change_all = abs(joint(PHOTON, bands=True, thermal=True)
                 / joint(PHOTON, bands=True) - 1)
assert change_tail < 1e-6 and change_all < 1e-3
print(f"temperature: {TEMP:.0f} K, thermal energy: {1e3*KT:.2f} meV")
print(f"occupation changes tail-to-tail J by less than 1e-6: "
      f"{change_tail < 1e-6}")
print(f"occupation changes J of all channels by: {100*change_all:.4f} %")
print("checks complete")
```

It prints:

```
gap between tail starts: 1.70 eV
width of both tails: 50.0 meV
photon energy five widths below gap: 1.45 eV
x=2: J/(Nv Nc w)=2.707e-01, E_U=100.00 meV, excess=100.0 %
x=3: J/(Nv Nc w)=1.494e-01, E_U=75.00 meV, excess=50.0 %
x=5: J/(Nv Nc w)=3.369e-02, E_U=62.50 meV, excess=25.0 %
x=8: J/(Nv Nc w)=2.684e-03, E_U=57.14 meV, excess=14.3 %
x=10: J/(Nv Nc w)=4.540e-04, E_U=55.56 meV, excess=11.1 %
pair fraction, x from 4.5 to 5.5: counted 0.03454, formula 0.03454
width recovered from local slope: 50.00 meV
width recovered if gap is put 50 meV too high: 51.72 meV
two-point E_U, x from 6 to 4: 62.71 meV, excess=25.4 %
conduction tail 45 meV: kappa*D=0.56, E_U=58.79 meV, excess=17.6 %
conduction tail 40 meV: kappa*D=1.25, E_U=55.58 meV, excess=11.2 %
conduction tail 25 meV: kappa*D=5.00, E_U=50.34 meV, excess=0.7 %
band-to-tail constant c: 3.3114
all channels, tail-to-tail strength 1.0: E_U=56.84 meV, excess=13.7 %
all channels, tail-to-tail strength 0.1: E_U=51.35 meV, excess=2.7 %
tail-to-tail share of J at equal strength: 60.2 %
gap between zeros of square-root densities: 1.65 eV
tail-to-tail five widths below that gap: E_U=60.00 meV, excess=20.0 %
constant dipole element: E_U=59.92 meV, excess=19.8 %
constant momentum element: E_U=65.32 meV, excess=30.6 %
edge density: 2.0e+21 cm^-3 eV^-1
defect density: 1.0e+16 cm^-3
defect J over tail-to-tail J: 2.97 %
tail-to-tail plus defects: E_U=64.26 meV, excess=28.5 %
all channels plus defects: E_U=57.81 meV, excess=15.6 %
temperature: 300 K, thermal energy: 25.85 meV
occupation changes tail-to-tail J by less than 1e-6: True
occupation changes J of all channels by: 0.0012 %
checks complete
```
